**Fermi-energy maxima of a hard-wall film at fixed density**

The program tests that the Fermi energy $E_F$ of a free-electron film has a cusp-like maximum whenever subband $M\ge2$ opens, at $x_M=[M(M-1)(4M+1)/4]^{1/3}$. Here $x=2L/\lambda$, $L$ is the wall separation and $\lambda$ the bulk Fermi wavelength. It fills the subbands numerically, searches the resulting curve for maxima and minima, and asserts that their positions, the minimum energies and the slopes beside each maximum agree with the derived formulas. A separate count of in-plane states, using levels from a finite-difference well, must return the chosen density; it gives 100.0003 nm⁻³ for 100 nm⁻³. Further assertions cover the spacing correction $7/(48M^2)$, the large-thickness formula, the ripple size, its first two harmonics and walls displaced from the positive background. In the output the spacing of maxima falls from 1.041 to 1.001 half wavelengths between $M=2$ and $M=10$. For a 2 nm film the closed form and the large-thickness formula both give a Fermi energy of 8.297 eV.

## Numerical check

```python
"""
Fermi energy of a free-electron film between hard walls at fixed volume density.

Result under test: E_F has a cusp-like maximum whenever subband M >= 2 opens, at
    x_M = [M (M-1) (4M+1) / 4]^(1/3),   x = k0 L / pi = 2 L / lambda,
so the thickness period tends to lambda/2 when many subbands are occupied.

Symbols: L wall separation, n volume density, k0 = (3 pi^2 n)^(1/3) bulk Fermi
wavenumber, lambda = 2 pi/k0, E0 bulk Fermi energy, y = k_F L/pi in the film,
M number of occupied subbands, E1 lowest subband energy, d = 2 k0 delta/pi the
total wall displacement beyond the neutralizing background in units of lambda/2.
Energies are measured from the bottom of the well; temperature is zero.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


def filled_sum(y):
    """Sum of y^2 - j^2 over the occupied subbands."""
    j = np.arange(1, int(np.floor(y)) + 1)
    return float(np.sum(y * y - j * j))


def numerical_y(x, d=0.0):
    """Film Fermi wavenumber (times L/pi) by numerical filling."""
    target = 2.0 * x * x * (x - d) / 3.0
    return brentq(lambda y: filled_sum(y) - target, 1.0, x + 3.0,
                  xtol=1e-14, rtol=1e-15)


def numerical_ratio(x, d=0.0):
    """E_F/E0 by numerical filling."""
    return (numerical_y(x, d) / x) ** 2


def cusp_x(M):
    return (M * (M - 1) * (4 * M + 1) / 4.0) ** (1.0 / 3.0)


def occupied_subbands(x):
    M = 1
    while cusp_x(M + 1) <= x:
        M += 1
    return M


def closed_ratio(x):
    M = occupied_subbands(x)
    return 2 * x / (3 * M) + (M + 1) * (2 * M + 1) / (6 * x * x)


def ripple_distance(x):
    return x - 0.25 - np.round(x - 0.25)


def asymptotic_ratio(x):
    t = ripple_distance(x)
    return 1 + 1 / (2 * x) + (5 / 48 + t * t) / x**2


# Model metal
density = 100.0                                   # nm^-3
k0 = (3 * np.pi**2 * density) ** (1 / 3)          # nm^-1
half_wave = np.pi / k0                            # nm
energy_unit = const.hbar**2 / (2 * const.m_e) * 1e18 / const.e  # eV nm^2
E0 = energy_unit * k0**2
L = 2.0                                           # nm
x_film = L / half_wave
M_film = occupied_subbands(x_film)
E1 = energy_unit * (np.pi / L) ** 2
EF_film = E0 * closed_ratio(x_film)

# Direct count: finite-difference well levels and in-plane periodic plane waves
points = 4000
step = L / (points + 1)
levels = eigh_tridiagonal(np.full(points, 2 / step**2),
                          np.full(points - 1, -1 / step**2),
                          eigvals_only=True, select='i', select_range=(0, 14))
assert np.allclose(levels, (np.arange(1, 16) * np.pi / L) ** 2, rtol=1e-4)
side = 2000.0                                     # nm, in-plane period
state_count = 0
for level in levels:
    k_parallel_sq = EF_film / energy_unit - level
    if k_parallel_sq >= 0:
        radius = np.sqrt(k_parallel_sq) * side / (2 * np.pi)
        row = np.arange(-int(radius), int(radius) + 1)
        columns = 2 * np.floor(np.sqrt(radius**2 - row**2)) + 1
        state_count += 2 * int(np.sum(columns))   # factor two for spin
counted_density = state_count / (side**2 * L)
assert abs(counted_density / density - 1) < 1e-4

# Closed form against numerical filling, then a blind search for extrema
scan = np.arange(1.2, 10.9, 0.005)
curve = np.array([numerical_ratio(x) for x in scan])
closed_curve = np.array([closed_ratio(x) for x in scan])
assert np.max(np.abs(curve - closed_curve)) < 1e-11


def refine(index, sign):
    found = minimize_scalar(lambda x: sign * numerical_ratio(x),
                            bounds=(scan[index - 1], scan[index + 1]),
                            method='bounded', options={'xatol': 1e-10})
    return found.x


inside = np.arange(1, len(scan) - 1)
top = inside[(curve[inside] > curve[inside - 1]) & (curve[inside] > curve[inside + 1])]
low = inside[(curve[inside] < curve[inside - 1]) & (curve[inside] < curve[inside + 1])]
peaks = np.array([refine(i, -1) for i in top])
valleys = np.array([refine(i, 1) for i in low])
assert len(peaks) == 10 and len(valleys) == 10
for M, x in enumerate(peaks, start=2):
    assert abs(x - cusp_x(M)) < 1e-5
    assert abs(numerical_y(x) - M) < 1e-5         # maximum is a subband opening
    h = 1e-4
    before = (numerical_ratio(x - h) - numerical_ratio(x - 2 * h)) / h
    after = (numerical_ratio(x + 2 * h) - numerical_ratio(x + h)) / h
    assert np.isclose(before, 2 / ((M - 1) * (4 * M + 1)), rtol=1e-2)
    assert np.isclose(after, -2 * (3 * M + 1) / (M * (M - 1) * (4 * M + 1)), rtol=1e-2)
for M, x in enumerate(valleys, start=1):
    x_expected = (M * (M + 1) * (2 * M + 1) / 2) ** (1 / 3)
    assert abs(x - x_expected) < 1e-4
    assert abs(numerical_ratio(x) - x_expected / M) < 1e-9

# Approach of the period to half a wavelength, from explicit subband sums
big = 1000
summed_cusps = [(1.5 * filled_sum(float(M))) ** (1 / 3) for M in (big, big + 1)]
big_spacing = summed_cusps[1] - summed_cusps[0]
spacing_coefficient = (big_spacing - 1) * big * (big + 1)
assert np.isclose(spacing_coefficient, 7 / 48, rtol=3e-3)

# The remainder of the large-thickness formula must fall as the inverse cube
remainders = []
for start in (50, 100):
    xs = start + (np.arange(400) + 0.5) / 400
    remainders.append(max(abs(numerical_ratio(x) - asymptotic_ratio(x)) for x in xs))
remainder_fall = remainders[0] / remainders[1]
assert 7.5 < remainder_fall < 8.5

# Ripple size and its first two harmonics about the smooth trend
xs = 200 + (np.arange(400) + 0.5) / 400
ripple = np.array([x**2 * (numerical_ratio(x) - 1 - 1 / (2 * x)) for x in xs])
ripple_size = np.ptp(ripple)
first_harmonic = 2 * np.mean(ripple * np.sin(2 * np.pi * xs))
second_harmonic = 2 * np.mean(ripple * np.cos(4 * np.pi * xs))
assert abs(ripple_size - 0.25) < 5e-3
assert abs(first_harmonic + 1 / np.pi**2) < 2e-3
assert abs(second_harmonic + 1 / (4 * np.pi**2)) < 2e-3

# Displaced walls: phase and smooth shift change, limiting period does not
d_neutral = 0.75
shifted = [brentq(lambda x: numerical_y(x, d_neutral) - M, M - 0.5, M + 0.5)
           for M in (50, 51)]
shifted_spacing = shifted[1] - shifted[0]
assert abs(shifted[0] - (50 - 0.25 + d_neutral / 3)) < 0.01
assert abs(shifted_spacing - 1) < 1e-3
for d in (0.0, 0.3, d_neutral):
    shift = 200.3 * (numerical_ratio(200.3, d) - 1)
    assert abs(shift - (0.5 - 2 * d / 3)) < 0.01

print(f"volume density n = {density:.1f} nm^-3")
print(f"bulk Fermi wavenumber k0 = {k0:.4f} nm^-1")
print(f"bulk Fermi wavelength lambda = {2 * half_wave:.5f} nm")
print(f"half wavelength lambda/2 = {half_wave:.5f} nm")
print(f"bulk Fermi energy E0 = {E0:.4f} eV")
print(f"example thickness L = {L:.3f} nm")
print(f"reduced thickness x = {x_film:.4f} (dimensionless)")
print(f"occupied subbands M = {M_film:d} (count)")
print(f"lowest subband energy E1 = {E1:.5f} eV")
print(f"highest occupied subband bottom = {M_film**2 * E1:.4f} eV")
print(f"next subband bottom = {(M_film + 1)**2 * E1:.4f} eV")
print(f"film Fermi energy, closed form = {EF_film:.5f} eV")
print(f"film Fermi energy, large-x formula = {E0 * asymptotic_ratio(x_film):.5f} eV")
print(f"smooth shift E0/(2x) = {E0 / (2 * x_film):.5f} eV")
print(f"ripple coordinate t = {ripple_distance(x_film):.4f} (dimensionless)")
print(f"second-order term (5/48+t^2)E1 = {(5/48 + ripple_distance(x_film)**2) * E1:.5f} eV")
print(f"ripple peak-to-valley E1/4 = {E1 / 4:.5f} eV")
print(f"density from direct state count = {counted_density:.4f} nm^-3")
print("cusps found by search: M, L (nm), gap to next (nm), gap/(lambda/2), E_F (eV)")
for i in range(len(peaks) - 1):
    gap = peaks[i + 1] - peaks[i]
    print(f"  {i + 2:2d}  {peaks[i] * half_wave:.5f}  {gap * half_wave:.5f}"
          f"  {gap:.5f}  {E0 * numerical_ratio(peaks[i]):.5f}")
print(f"last cusp M = {len(peaks) + 1:d}: L = {peaks[-1] * half_wave:.5f} nm,"
      f" E_F = {E0 * numerical_ratio(peaks[-1]):.5f} eV")
print(f"minimum with M = 9: L = {valleys[8] * half_wave:.5f} nm,"
      f" E_F = {E0 * numerical_ratio(valleys[8]):.5f} eV")
print(f"gap/(lambda/2) from M = {big}: {big_spacing:.9f} (dimensionless)")
print(f"(gap/(lambda/2)-1) M(M+1) there = {spacing_coefficient:.5f} (dimensionless)")
print(f"predicted limit 7/48 = {7 / 48:.5f} (dimensionless)")
print(f"remainder fall when x doubles from 50 = {remainder_fall:.3f} (factor)")
print(f"ripple size near x = 200: {ripple_size:.4f} E1")
print(f"sin(2 k0 L) coefficient near x = 200: {first_harmonic:.5f} E1")
print(f"cos(4 k0 L) coefficient near x = 200: {second_harmonic:.5f} E1")
print(f"displaced-wall gap/(lambda/2), M = 50, d = {d_neutral}: {shifted_spacing:.6f} (dimensionless)")
print("finished without a failed check")
```

It prints:

```
volume density n = 100.0 nm^-3
bulk Fermi wavenumber k0 = 14.3595 nm^-1
bulk Fermi wavelength lambda = 0.43756 nm
half wavelength lambda/2 = 0.21878 nm
bulk Fermi energy E0 = 7.8560 eV
example thickness L = 2.000 nm
reduced thickness x = 9.1416 (dimensionless)
occupied subbands M = 9 (count)
lowest subband energy E1 = 0.09401 eV
highest occupied subband bottom = 7.6146 eV
next subband bottom = 9.4008 eV
film Fermi energy, closed form = 8.29664 eV
film Fermi energy, large-x formula = 8.29662 eV
smooth shift E0/(2x) = 0.42969 eV
ripple coordinate t = -0.1084 (dimensionless)
second-order term (5/48+t^2)E1 = 0.01090 eV
ripple peak-to-valley E1/4 = 0.02350 eV
density from direct state count = 100.0003 nm^-3
cusps found by search: M, L (nm), gap to next (nm), gap/(lambda/2), E_F (eV)
   2  0.36120  0.22767  1.04064  11.52892
   3  0.58887  0.22246  1.01682  9.75940
   4  0.81133  0.22081  1.00926  9.13994
   5  1.03214  0.22007  1.00588  8.82438
   6  1.25221  0.21967  1.00406  8.63320
   7  1.47188  0.21943  1.00298  8.50501
   8  1.69131  0.21928  1.00228  8.41309
   9  1.91059  0.21917  1.00180  8.34396
  10  2.12976  0.21910  1.00146  8.29009
last cusp M = 11: L = 2.34886 nm, E_F = 8.24693 eV
minimum with M = 9: L = 2.07650 nm, E_F = 8.28482 eV
gap/(lambda/2) from M = 1000: 1.000000146 (dimensionless)
(gap/(lambda/2)-1) M(M+1) there = 0.14597 (dimensionless)
predicted limit 7/48 = 0.14583 (dimensionless)
remainder fall when x doubles from 50 = 7.883 (factor)
ripple size near x = 200: 0.2501 E1
sin(2 k0 L) coefficient near x = 200: -0.10157 E1
cos(4 k0 L) coefficient near x = 200: -0.02539 E1
displaced-wall gap/(lambda/2), M = 50, d = 0.75: 1.000033 (dimensionless)
finished without a failed check
```
